# Current Penalty from Backscattering at Fixed Virtual-Source Charge

## Problem

An n-channel transistor is biased in saturation. Electrons enter the channel over a potential barrier near the source, and the top of this barrier is called the virtual source. Of the electron flux that the source injects across it, a fraction $r=0.2$ is scattered in the channel and returns to the source. The ballistic reference is the same transistor with $r=0$.

The total inversion charge at the virtual source is the same in both cases; the gate voltage is adjusted as needed to keep it so. By what fraction does the current fall below the ballistic current

1. when the source stream is nondegenerate, and
2. when it obeys Fermi statistics, at a density $n=5\times10^{12}\ \mathrm{cm^{-2}}$?

Find also the range in which the penalty must lie for any density.

The model has one isotropic parabolic subband with effective mass $m=0.2$ electron masses, valley degeneracy $g_v=2$ and spin degeneracy 2, at $T=300$ K. These are round model parameters. Currents are magnitudes, $q$ is the positive elementary charge, $W$ is the channel width, and $x$ points from source to drain. Four assumptions define the problem:

- The injected stream is in equilibrium with the source.
- The drain bias is high enough that no electrons from the drain reach the virtual source.
- Backscattering is elastic, with the same $r$ at every energy.
- The returning stream mirrors the injected one: $f(-k_x,k_y)=r\,f(k_x,k_y)$ for $k_x>0$, where $f$ is the occupation of a state.

## First estimate by scaling

Take $r$ as small and count the effects of first order in $r$.

A fraction $r$ of the injected flux comes back, which lowers the current by a fraction $r$. The returning electrons also occupy the virtual source. They supply a fraction of about $r$ of the charge there, so at fixed total charge the injected stream must be thinner by about $r$. This costs the current a second fraction $r$.

If the injection velocity does not depend on how full the stream is, the penalty is therefore about
$$
2r=0.4 .
$$

In a strongly degenerate stream the velocity does depend on filling. The typical speed is the Fermi speed, which scales as the square root of the density in two dimensions. Thinning the stream by a fraction $r$ then slows it by about $r/2$, and the estimate becomes
$$
2r+\tfrac12 r=2.5\,r=0.5 .
$$

The estimate identifies the mechanisms, but $r=0.2$ is not very small, so terms of order $r^2$ should matter.

## Exact solution within the model

### Flux and charge

Let $J_+$ be the injected flux per unit width, $n_+$ the density of the injected stream, and $v=J_+/n_+$ its mean velocity along $x$. The returning flux is $rJ_+$, so the net current is
$$
I=qW(J_+-rJ_+)=qW(1-r)J_+ .
$$

Currents of opposite direction subtract, but densities add. By the mirror assumption the returning stream has density $rn_+$ and the same mean speed $v$. The total density is
$$
n=n_++rn_+=(1+r)\frac{J_+}{v}.
$$

Solving for the flux gives $J_+=nv/(1+r)$, and inserting this in the current gives
$$
I=qWnv\,\frac{1-r}{1+r}.
$$

In the ballistic case $r=0$, and the current is $I_b=qWnv_b$ with the same $n$. The injection velocity carries its own label $v_b$ because the stream may be filled differently. The ratio is
$$
\frac{I}{I_b}=\frac{1-r}{1+r}\,\frac{v}{v_b}.
$$

What remains is to find $v/v_b$.

### Nondegenerate stream

The injected stream is now half of a Maxwell distribution. The transverse velocity factors out, and
$$
v=\frac{\int_0^\infty v_x e^{-mv_x^2/2kT}\,dv_x}{\int_0^\infty e^{-mv_x^2/2kT}\,dv_x}
=\frac{kT/m}{\tfrac12\sqrt{2\pi kT/m}}
=\sqrt{\frac{2kT}{\pi m}} .
$$

The density has cancelled, so $v=v_b$ and
$$
\frac{I}{I_b}=\frac{1-0.2}{1+0.2}=\frac23 .
$$

**The nondegenerate penalty is one third, or 33.3%.**

It helps to split the change into two steps. First switch on the scattering while the barrier stays where it was. The injected flux is unchanged, the current falls to 0.8 of its ballistic value, and the charge rises to 1.2 of its value. Then restore the charge. Both streams must shrink by the factor 1.2, and the current ends at $0.8/1.2=2/3$. In saturation, a penalty of 20% thus belongs to a fixed barrier, not to a fixed charge.

The nondegenerate density is proportional to $e^{-E_b/kT}$, where $E_b$ is the barrier height above the source Fermi level. Dividing it by $1+r$ requires a barrier rise of
$$
\Delta E_b=kT\ln(1+r)=25.85\ \mathrm{meV}\times\ln 1.2=4.71\ \mathrm{meV}.
$$

### Fermi statistics

Let $\eta$ be the source Fermi level minus the subband edge at the barrier top, divided by $kT$, and let $\varepsilon=\hbar^2k^2/2mkT$. The occupation of the injected stream is $f=1/(1+e^{\varepsilon-\eta})$.

The density of states in the $k$ plane is $2g_v/4\pi^2$. In polar coordinates $k\,dk=(mkT/\hbar^2)\,d\varepsilon$, and the half plane $k_x>0$ covers an angle $\pi$. Hence
$$
n_+=\frac{2g_v}{4\pi^2}\,\pi\,\frac{mkT}{\hbar^2}\int_0^\infty f\,d\varepsilon
=\frac N2\ln(1+e^\eta),\qquad N=\frac{g_vmkT}{\pi\hbar^2}.
$$

For the flux, each state is weighted by $v_x=\sqrt{2kT/m}\,\sqrt\varepsilon\cos\theta$. The angular integral changes from $\pi$ to $\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta=2$. Dividing flux by density gives
$$
v=\frac2\pi\sqrt{\frac{2kT}{m}}\;\frac{A}{B},\qquad
A=\int_0^\infty\!\sqrt\varepsilon f\,d\varepsilon,\quad
B=\int_0^\infty\! f\,d\varepsilon .
$$

For $f\propto e^{-\varepsilon}$ the quotient $A/B$ is $\sqrt\pi/2$, which returns the Maxwell result.

The total density is $n=(1+r)n_+$. Solving this for $\eta$,
$$
\eta=\ln\!\left[\exp\!\left(\frac{2n}{N(1+r)}\right)-1\right].
$$

With $N=4.320\times10^{12}\ \mathrm{cm^{-2}}$, the quotient $2n/N$ is 2.315. The ballistic filling is
$$
\eta_b=\ln(e^{2.315}-1)=2.211 ,
$$
and with scattering the exponent is $2.315/1.2=1.929$, so
$$
\eta=\ln(e^{1.929}-1)=1.772 .
$$

The barrier must rise by $(2.211-1.772)kT=11.3$ meV, more than twice the nondegenerate value. The reason is that $\ln(1+e^\eta)$ grows more slowly with $\eta$ than $e^\eta$ does in relative terms, so a larger shift is needed for the same relative change of density.

Evaluating $A/B$ at the two fillings gives
$$
v_b=1.633\times10^7\ \mathrm{cm/s},\qquad v=1.560\times10^7\ \mathrm{cm/s},
$$
a ratio of 0.955. The current ratio is
$$
\frac{I}{I_b}=\frac23\times0.955=0.637 .
$$

**With Fermi statistics at this density the penalty is 36.3%.**

In absolute terms, the charge is $qn=0.801\ \mathrm{\mu C/cm^2}$. Multiplying by $v_b$ gives 13.08 A/cm, which is $1308\ \mathrm{\mu A/\mu m}$. With scattering, the current is $0.637\times1308=833\ \mathrm{\mu A/\mu m}$. The nondegenerate formula would give 964 and $642\ \mathrm{\mu A/\mu m}$ at the same density. It misses the higher speeds that electrons have when the low-energy states are already filled. This lowers both currents by similar factors, which largely cancel in the ratio. The error in the current itself is therefore much larger than the error in the ratio.

As a test, the two-dimensional distribution was also integrated directly on a Cartesian velocity grid, with the filling found numerically at fixed charge. At six densities the currents agreed with the formulas above to within one part in $10^6$.

### Bounds for any density

Two monotonic properties of $v$ fix the range of the penalty. Both follow from one fact: if $g$ and $h$ both increase with $\varepsilon$, their covariance under a positive weight is positive. Indeed,
$$
\langle gh\rangle-\langle g\rangle\langle h\rangle
=\tfrac12\big\langle (g-g')(h-h')\big\rangle>0,
$$
where the primed functions are taken at a second, independent energy with the same weight. The two brackets on the right have equal signs.

**The velocity rises with filling.** Since $\partial f/\partial\eta=f(1-f)$, averages with weight $f$ give
$$
\frac{d\ln v}{d\eta}=\frac{1}{A}\frac{dA}{d\eta}-\frac1B\frac{dB}{d\eta}
=\frac{\langle\sqrt\varepsilon\,(1-f)\rangle}{\langle\sqrt\varepsilon\rangle}-\langle1-f\rangle>0,
$$
because $\sqrt\varepsilon$ and $1-f$ both increase with energy.

**The quotient $v/\sqrt{n_+}$ falls with filling.** This quotient is proportional to $A/B^{3/2}$. Let $w=f(1-f)=-\partial f/\partial\varepsilon$. Integration by parts, with vanishing boundary terms, gives
$$
A=\tfrac23\int_0^\infty\varepsilon^{3/2}w\,d\varepsilon,\qquad
B=\int_0^\infty\varepsilon\,w\,d\varepsilon ,
$$
while $dA/d\eta=\int\sqrt\varepsilon\,w\,d\varepsilon$ and $dB/d\eta=\int w\,d\varepsilon$. With averages now taken with weight $w$,
$$
\frac{d}{d\eta}\ln\frac{A}{B^{3/2}}
=\frac32\left[\frac{\langle\sqrt\varepsilon\rangle}{\langle\varepsilon^{3/2}\rangle}-\frac1{\langle\varepsilon\rangle}\right]<0,
$$
because $\langle\varepsilon^{3/2}\rangle>\langle\sqrt\varepsilon\rangle\langle\varepsilon\rangle$.

At fixed total charge the injected density is $n$ in the ballistic case and $n/(1+r)$ with scattering. The first property gives $v<v_b$. The second gives $v/\sqrt{n/(1+r)}>v_b/\sqrt n$. Together,
$$
\frac1{\sqrt{1+r}}<\frac v{v_b}<1
\quad\Longrightarrow\quad
\frac{1-r}{(1+r)^{3/2}}<\frac I{I_b}<\frac{1-r}{1+r}.
$$

For $r=0.2$ the current ratio lies between 0.609 and 0.667, and the penalty between 33.3% and 39.1%. The lower penalty is approached in the nondegenerate limit. The upper one is approached in the strongly degenerate limit, where $f$ becomes a step, $A\to\frac23\eta^{3/2}$, $B\to\eta$, and therefore $v\propto\sqrt\eta\propto\sqrt{n_+}$.

The density scan in the numerical output shows the passage between the limits: 33.3% at $10^{10}\ \mathrm{cm^{-2}}$, 34.1% at $10^{12}$, 37.8% at $10^{13}$ and 39.1% at $10^{14}$. The last density is far beyond what a real channel holds in one subband and serves only to display the degenerate limit of the formula. The one-subband picture also needs strong confinement at lower densities. In a bulk silicon (100) inversion layer, whose lowest subband has similar $m$ and $g_v$, that subband holds only about half to two thirds of the electrons at $5\times10^{12}\ \mathrm{cm^{-2}}$, depending on the depletion charge. The stream is then less degenerate, the penalty is nearer 34%, and the ballistic current is nearer $1000$ to $1100\ \mathrm{\mu A/\mu m}$.

## Comparison of estimate and solution

The scaling estimate gave 40% for a constant injection velocity, against the exact 33.3%. Expanding the exact ratio shows where the difference comes from:
$$
1-\frac{1-r}{1+r}=\frac{2r}{1+r}=2r-2r^2+\dots
$$

The first term is the estimate. The second, $-0.08$, brings it to 32%. Its origin is that the two losses multiply instead of adding, and that the injected stream is thinned by $r/(1+r)$, which is less than $r$.

In the degenerate limit the estimate was 50%, against 39.1%. Here
$$
1-\frac{1-r}{(1+r)^{3/2}}=\frac52r-\frac{27}8r^2+\dots ,
$$
and the second-order term is $-0.135$. It is larger than before for two reasons. The velocity loss multiplies the other two reductions, which adds $r^2$ to the size of the second-order term. The velocity loss is also slightly less than $r/2$, since $1-(1+r)^{-1/2}=\tfrac12r-\tfrac38r^2+\dots$, which adds the remaining $\tfrac38r^2$. The estimate has the right mechanisms and the right order of the two limits, but at $r=0.2$ it overstates the penalty by about a fifth of its value in the first case and by more than a quarter in the second.

## When the conditions change

**A slower returning stream.** If the returning electrons have mean speed $v_-$, their density is $rJ_+/v_-=rn_+v/v_-$. For a nondegenerate source the same elimination as before gives
$$
\frac I{I_b}=\frac{1-r}{1+r\,v/v_-}.
$$

Slow electrons take up more charge for the same flux, so they raise the penalty. As an example, let the reflection fall with energy as $a\,e^{-\varepsilon}$. The returning distribution is then proportional to $e^{-2\varepsilon}$, a Maxwell distribution at half the temperature, and $v_-=v/\sqrt2$. The flux-averaged reflection is
$$
r=a\,\frac{\int_0^\infty\sqrt\varepsilon\,e^{-2\varepsilon}d\varepsilon}{\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon}d\varepsilon}=\frac a{2^{3/2}},
$$
so $r=0.2$ needs $a=0.566$, which is an allowed probability. The ratio becomes $0.8/(1+0.2\sqrt2)=0.624$ and the penalty 37.6%. The value of $r$ alone therefore does not fix the answer, even without degeneracy.

The mirror assumption can also fail through the angle alone. In a field-free layer with isotropic elastic scattering and a constant mean free path, $r$ is the same at every energy, but electrons injected at grazing angles return more often. For $r\approx0.2$ this gives $v_-\approx0.77\,v$, a nondegenerate penalty of about 36.5%, and about 43% in the strongly degenerate limit. The range from 33.3% to 39.1% therefore holds for the mirrored returning stream, not for elastic backscattering in general.

**Low drain bias.** Let $dJ_+$ be the flux from the drain that would reach the virtual source without scattering, with $d=e^{-qV_{DS}/kT}$ for a nondegenerate channel and drain-source voltage $V_{DS}$. To find what arrives with elastic scattering, imagine first that the drain fills its states as the source does at the same total energy. Every backward state at the virtual source then has the equilibrium occupation $f$. Returned source electrons supply $rf$ of it, so the drain supplies $(1-r)f$. The actual drain occupation is smaller by the factor $d$, so the drain contributes a flux $(1-r)dJ_+$ with mean speed $v$. The net flux is $(1-r)(1-d)J_+$, and the density at the virtual source is $[1+r+(1-r)d]J_+/v$. Without scattering these are $(1-d)J_+$ and $(1+d)J_+/v$. At equal charge,
$$
\frac I{I_b}=\frac{(1-r)(1+d)}{1+r+(1-r)d}.
$$

For $d\to0$ this is the saturation result. For $d\to1$ it tends to $1-r$, a penalty of 20% if $r$ is still 0.2. Near equilibrium the backward stream is full with or without scattering, since electrons returned to the source take the place of those that no longer arrive from the drain. Backscattering then adds no charge, and the second loss disappears.

## Values computed for the example and the checks

```
backscattering coefficient r: 0.20
temperature: 300.0 K
effective mass: 0.20 electron masses
valley degeneracy: 2; spin degeneracy: 2
fixed total density: 5.000e+12 cm^-2
fixed charge magnitude: 0.8011 uC/cm^2
thermal energy kT: 25.852 meV
density scale N: 4.3197e+12 cm^-2
NONDEGENERATE MODEL
injection velocity: 1.2030e+07 cm/s
current ratio at fixed charge: 0.666667
penalty at fixed charge: 33.333 %
current ratio at fixed barrier: 0.8000
charge ratio at fixed barrier: 1.2000
barrier rise restoring charge: 4.713 meV
ballistic current/width: 963.75 uA/um
scattered current/width: 642.50 uA/um
FERMI STATISTICS AT THE SAME DENSITY
eta, ballistic: 2.21100
eta, with scattering: 1.77219
barrier rise: 11.344 meV
forward density, scattering: 4.1667e+12 cm^-2
return density, scattering: 8.3333e+11 cm^-2
injection velocity, ballistic: 1.6328e+07 cm/s
injection velocity, scattering: 1.5597e+07 cm/s
injection velocity ratio: 0.95525
net mean velocity, scattering: 1.0398e+07 cm/s
ballistic current/width: 1308.00 uA/um
scattered current/width: 832.98 uA/um
current ratio: 0.63683
current penalty: 36.317 %
DENSITY SCAN, FERMI STATISTICS
n=1.0e+10 cm^-2: penalty 33.341 %
n=1.0e+11 cm^-2: penalty 33.408 %
n=1.0e+12 cm^-2: penalty 34.058 %
n=5.0e+12 cm^-2: penalty 36.317 %
n=1.0e+13 cm^-2: penalty 37.820 %
n=1.0e+14 cm^-2: penalty 39.127 %
degenerate-limit ratio: 0.60858
degenerate-limit penalty: 39.142 %
SLOWER RETURN STREAM, NONDEGENERATE
reflection amplitude at zero energy: 0.56569
return/forward velocity ratio: 0.70711
current ratio at fixed charge: 0.62362
current penalty: 37.638 %
```
